# Valley coupling at a hyperbolic-tangent interface: two derivations of the reduction factor

A calculation of valley splitting in a silicon quantum well has to decide early how to enter the interface: as a step, which costs nothing, or with its true width, which needs a profile and a grid fine enough to resolve it. The charge density changes modestly: in the example below, by about 3 % of its peak for a 0.44 nm interface and about 10 % for a 0.88 nm one. The coupling between the two valleys changes far more, because it samples the interface at the short wavelength $\pi/k_0$, where $\pm k_0$ are the valley wave numbers. For a hyperbolic-tangent profile of width parameter $L$ and a slowly varying envelope, the step result is multiplied by

$$S=\frac{\pi k_0L}{\sinh(\pi k_0L)} .$$

## The model

The algebra is in atomic units. The valley states are $e^{\pm ik_0z}\psi(z)$ with one real, normalized envelope $\psi$ and density $\rho=\psi^2$. The interface potential is

$$U(z)=\frac{U_0}{2}\left[1+\tanh\frac zL\right],$$

which rises from 10 % to 90 % of $U_0$ over $2L\,\mathrm{artanh}(0.8)=2.20\,L$. To first order in the potential, and with $q=2k_0$, the intervalley matrix element is

$$\Delta=\int_{-\infty}^{\infty}e^{-iqz}\,U(z)\,\rho(z)\,dz .$$

The two valleys have equal diagonal energies, so the $2\times2$ problem has levels shifted by $\pm|\Delta|$ and the splitting is $2|\Delta|$.

The product of the lattice-periodic Bloch functions has been replaced by 1. Its uniform part would multiply sharp and smooth couplings alike, and so leaves $S$ unchanged. Its other harmonics are dropped here; a sum over atomic layers below gives only a rough idea of what the crystal structure can change.

## First derivation: the gradient on the real axis

Since $\rho$ vanishes at both ends, integration by parts gives

$$iq\Delta=\int e^{-iqz}(U\rho)'\,dz=\int e^{-iqz}U'\rho\,dz+\int e^{-iqz}U\rho'\,dz. \tag{1}$$

For a sharp step, $U'=U_0\delta(z)$. The first integral is $U_0\rho(0)$, and the second is small for a slow density, so

$$\Delta_{\rm sharp}=\frac{U_0\,\rho(0)}{2ik_0}. \tag{2}$$

For the smooth interface, $U'=(U_0/2L)\,\mathrm{sech}^2(z/L)$. Replacing $\rho(z)$ by $\rho(0)$ in the first integral leaves $U_0\rho(0)K$, with

$$K=\frac1{2L}\int e^{-iqz}\,\mathrm{sech}^2\frac zL\,dz .$$

Use the height of the profile as the variable, $f=\tfrac12[1+\tanh(z/L)]$. Then $df=(1/2L)\,\mathrm{sech}^2(z/L)\,dz$, and $f/(1-f)=e^{2z/L}$, so that $e^{-iqz}=[f/(1-f)]^{-iqL/2}$. With $y=qL/2=k_0L$ this is a beta integral:

$$K=\int_0^1f^{-iy}(1-f)^{iy}\,df=\frac{\Gamma(1-iy)\,\Gamma(1+iy)}{\Gamma(2)} .$$

Now $\Gamma(2)=1$ and $\Gamma(1+iy)=iy\,\Gamma(iy)$. The reflection formula $\Gamma(x)\Gamma(1-x)=\pi/\sin\pi x$ at $x=iy$ then gives

$$K=\frac{iy\,\pi}{\sin(i\pi y)}=\frac{\pi y}{\sinh\pi y}=S ,$$

because $\sin(i\pi y)=i\sinh\pi y$. Hence $\Delta\approx\Delta_{\rm sharp}S$.

Two terms were neglected. The first comes from replacing $\rho(z)$ by $\rho(0)$. Since $|\rho(z)-\rho(0)|\le|z|\max|\rho'|$, it is at most $\max|\rho'|\int U'|z|\,dz$, and

$$\int U'|z|\,dz=U_0L\int_0^\infty t\,\mathrm{sech}^2t\,dt=U_0L\Big[t\tanh t-\ln\cosh t\Big]_0^\infty=U_0L\ln2 .$$

The second is the last integral in (1). Another integration by parts turns it into $(iq)^{-1}\int e^{-iqz}(U'\rho'+U\rho'')\,dz$. Together,

$$\left|\frac{iq\Delta}{U_0}-\rho(0)S\right|\le L\ln2\,\max|\rho'|+\frac{\max|\rho'|+\int|\rho''|\,dz}{q}. \tag{3}$$

Let the density have a fixed shape stretched over a length $\ell$, so that $\rho(z)=\rho(0)f(z/\ell)$. Every term on the right, divided by $\rho(0)$, then falls as $1/\ell$. At fixed $k_0L$ the result follows as $\ell\to\infty$.

## Second derivation: the poles of the interface

The potential can also be continued to complex $z$. Its poles in the lower half-plane lie at

$$z_n=-i\pi L\left(n+\tfrac12\right),\qquad n=0,1,2,\dots$$

Near each, $\tanh(z/L)\approx L/(z-z_n)$, so $U$ has residue $U_0L/2$. Suppose $\rho$ is analytic in a strip below the real axis and decays at its ends. Close the contour along the line $\mathrm{Im}\,z=-N\pi L$, which passes between poles. The path is clockwise, which gives the factor $-2\pi i$:

$$\Delta=-i\pi LU_0\sum_{n=0}^{N-1}\rho(z_n)\,e^{-(2n+1)Q}+R_N,\qquad Q=\pi k_0L. \tag{4}$$

The exponent is $-iqz_n=-q\pi L(n+\tfrac12)=-(2n+1)Q$. Because $\tanh(z/L)$ repeats after $i\pi L$, the potential on the lower line equals that on the real axis, and

$$R_N=e^{-qN\pi L}\int e^{-iqx}\,U(x)\,\rho(x-iN\pi L)\,dx .$$

Take again $\rho(z)=\rho(0)f(z/\ell)$, with $f$ bounded and uniformly integrable along lines in a strip of depth $b$. The contour can be lowered to a depth within $\pi L$ of $b\ell$, so $R_N$ is at most of order $\ell e^{-qb\ell}$ and vanishes as $\ell\to\infty$. In the sum, $\rho(z_n)\to\rho(0)$ for each $n$, and the exponentials suppress the distant poles. The geometric series is

$$\sum_{n=0}^{\infty}e^{-(2n+1)Q}=\frac{e^{-Q}}{1-e^{-2Q}}=\frac1{2\sinh Q},$$

so that

$$\Delta\to-\frac{i\pi LU_0\rho(0)}{2\sinh Q}=\frac{U_0\rho(0)}{2ik_0}\,\frac{\pi k_0L}{\sinh(\pi k_0L)} .$$

This route also gives the leading correction. Insert $\rho(z_n)\approx\rho(0)+\rho'(0)z_n$ and differentiate the geometric series with respect to $Q$:

$$\sum_n(2n+1)e^{-(2n+1)Q}=-\frac{d}{dQ}\frac1{2\sinh Q}=\frac{\cosh Q}{2\sinh^2Q}.$$

Since $z_n=-i(\pi L/2)(2n+1)$, the relative correction is

$$-i\,\frac{\rho'(0)}{\rho(0)}\,\frac{\pi L}2\coth Q. \tag{5}$$

For small $L$ the length $(\pi L/2)\coth Q$ tends to $1/(2k_0)$; for large $L$ it tends to $\pi L/2$. A density that is slow on the scale $1/k_0$ can therefore still be too fast for a wide interface. The correction is imaginary: at first order it turns the phase of $\Delta$ and leaves its magnitude alone.

An exponential density $\rho\propto e^{gz}$ with $-2/L<g<0$ shows how far this can go. The series (4) sums as before with $Q$ replaced by $Q+ig\pi L/2$, and

$$\frac{|\Delta|}{|\Delta_{\rm sharp}|S}=\frac{\sinh Q}{\sqrt{\sinh^2Q+\sin^2(g\pi L/2)}} .$$

When $\sinh Q\gg1$ this is close to 1, although the phase turns by about $|g|\pi L/2$, which need not be small.

## What each derivation assumes

The first needs only a density with an integrable second derivative, and its bound holds for any such density. But (3) is an absolute bound, while $S$ is exponentially small for a wide interface. It guarantees a small relative error only if the right-hand side is small compared with $\rho(0)S$.

The second keeps the exponential factor in every pole term, so its corrections are relative to $S$ itself. The price is analyticity, and this is a physical condition. Suppose $\rho''$ jumps by $J$ at some point $z_J$ inside the barrier, where $U\approx U_0$, for example at another abrupt layer. Three integrations by parts show that the jump adds

$$\frac{U_0J\,e^{-iqz_J}}{(iq)^3}$$

to leading order. This falls as a power of $q$ and is not reduced by $S$. If the jump comes from an abrupt potential step $W$, that step also couples the valleys directly, by $W\rho(z_J)e^{-iqz_J}/(iq)$. The direct term is larger by a factor $q^2/(4mU_0)$, about 50 for the parameters used below. Smoothing one interface does not remove the coupling made by another sharp feature where the electron has density.

An envelope solved in the smooth potential does not quite meet the second set of assumptions either. With effective mass $m$ it obeys $\psi''=2m(V-E)\psi$, where $V$ is the total potential, and $V$ diverges at the very poles $z_n$. The solution there generally contains a logarithm. How much this matters has to be found numerically.

## Two limits

Expanding $\sinh Q=Q+Q^3/6+\dots$ gives $S\approx1-Q^2/6$ for a narrow interface. For a wide one, $\sinh Q\approx e^Q/2$ gives $S\approx2Qe^{-Q}$. In this second regime a small error in $L$ becomes a large error in the splitting.

## An electron pressed against the interface

Let a force $F$ push the electron toward the barrier, $V=U-Fz$. Multiply the envelope equation by $\psi'$ and integrate. The left side, $\int\psi'\psi''dz=\tfrac12[\psi'^2]$, vanishes for a bound state, so

$$0=m\int(V-E)\rho'\,dz=-m\int V'\rho\,dz\quad\Rightarrow\quad\int U'\rho\,dz=F .$$

For a sharp step this reads $U_0\rho(0)=F$, and (2) becomes $|\Delta_{\rm sharp}|=F/(2k_0)$: at leading order the barrier height drops out. For a smooth interface, $F/U_0$ is the density averaged over the interface. It equals $\rho(0)$ only for a slow density; using it in place of $\rho(0)$ gives the estimate $|\Delta|\approx FS/(2k_0)$.

Take rough parameters for a Si/SiGe well: $a_0=0.543$ nm, $k_0=0.85(2\pi/a_0)=9.836$ nm$^{-1}$, $U_0=0.15$ eV, longitudinal mass 0.92 and a field of 0.05 MV/cm, so $F=0.005$ eV/nm. With $L=0.20$ nm (2.0 Å), $Q=6.180$ and

$$S=\frac{6.180}{\sinh6.180}=0.0256,\qquad \frac F{2k_0}=\frac{0.005}{19.67}=2.54\times10^{-4}\ \text{eV}.$$

The product is $|\Delta|=6.51\times10^{-6}$ eV, a splitting of $1.30\times10^{-5}$ eV (13.0 µeV).

For comparison, the envelope equation was solved by finite differences with a 0.005 nm step between hard walls at $-30$ and $10$ nm, and the coupling integrated directly with the total potential $V$. This gives $6.67\times10^{-6}$ eV, 2.5 % above the formula. The excess depends on the zero of the potential, because $\int e^{-iqz}\rho\,dz$ is not exactly zero: it is 2.8 % with $V$ measured from the level $E$ and 4.5 % with $V$ measured from $U_0$. With the field and barrier held fixed, other widths give:

| $L$ (nm) | $S$ | direct $\lvert\Delta\rvert\big/(F/2k_0)$ |
|---|---|---|
| 0.05 | 0.691 | 0.683 |
| 0.10 | 0.282 | 0.281 |
| 0.20 | 0.0256 | 0.0262 |
| 0.30 | 0.00175 | 0.00187 |
| 0.40 | 0.000106 | 0.000120 |

The magnitude agrees better than the slow-envelope condition would suggest. At $L=0.20$ nm the computed $\rho'/\rho$ at the interface is $-3.15$ nm$^{-1}$, and $|\rho'/\rho|\pi L/2=0.99$, which is not small. The complex ratio of the direct coupling to $FS/(2ik_0)$ has magnitude $r=1.025$ and differs from 1 by $d=1.027$. Its phase $\varphi$ follows from $d^2=r^2+1-2r\cos\varphi$, which gives $\cos\varphi=0.486$ and $|\varphi|=1.06$ rad. An exponential density with the same logarithmic slope gives a similar turn, about 0.99 rad. It does not explain the close agreement in magnitude: the exponential result refers to $\rho(0)$, which here is about 10 % smaller than the average $F/U_0$ used in the estimate, and the direct coupling is about 14 % above $U_0\rho(0)S/(2k_0)$. Here the formula is good for the splitting and poor for the valley phase, which matters when contributions from two interfaces are added.

## The model beside a real well

The chosen interface, with a 10–90 % width of 0.44 nm, is sharper than typical grown ones, which are roughly 1 nm wide. At $L=0.40$ nm (0.88 nm wide) the direct splitting is $2(1.20\times10^{-4})(2.54\times10^{-4}\ \text{eV})$, or about 0.06 µeV, whereas measured splittings are roughly tens to hundreds of µeV. One assumption that clearly fails is the smooth alloy. Germanium atoms occupy sites at random, and a dot averages over a finite number of them. For a lateral density $e^{-r^2/R^2}/(\pi R^2)$ and layers with $2/a_0^2$ sites per area, the averaged Ge fraction $x_l$ of layer $l$ has variance $x_l(1-x_l)a_0^2/(4\pi R^2)$. If the potential is proportional to the Ge fraction, reaching $U_0$ at $x_b$, independent layers add to

$$\sigma^2=\left(\frac{a_0U_0}{4x_b}\right)^2\frac{a_0^2}{4\pi R^2}\sum_l\rho_l^2\,x_l(1-x_l).$$

With $x_b=0.30$, $R=14$ nm and $L=0.20$ nm, $\sigma=1.63\times10^{-5}$ eV, 2.4 times the smooth coupling. The fluctuation has zero mean, so the squares add, and the root-mean-square splitting rises from 13 to about 35 µeV. For $L=0.40$ nm the same formula gives about 49 µeV, nearly all of it from the random atoms. Atomic steps and the Bloch-function constant are not included. Nor is the dropped harmonic at $4\pi/a_0-2k_0=3.47$ nm$^{-1}$. It is absent when all planes $a_0/4$ apart are equivalent, so the layer sum below cannot show it, but shear strain can switch it on. Smoothing hardly reduces it: at $L=0.40$ nm the coupling integral at this wave number is more than $10^4$ times that at $2k_0$, so even a small coefficient would outweigh the term described by $S$.

The layers themselves matter too. Replacing the integral by a sum over planes $a_0/4$ apart raises the sharp coupling to $3.39\times10^{-4}$ eV, with the step midway between planes. The smooth coupling then lies between $5.9\times10^{-6}$ and $7.4\times10^{-6}$ eV for eight positions of the interface relative to the planes. Relative to the layered step in that midway position, the reduction is thus 0.018 to 0.022, instead of 0.026. On the planes a step is the same potential wherever it lies between two of them, and with the envelope solved on the planes its coupling is $3.38\times10^{-4}$ eV for every such position. A narrow but finite interface can give one plane an intermediate potential: for $L=0.025$ nm the coupling runs from about $1.0\times10^{-4}$ eV, with the interface close to a plane, to about $3.3\times10^{-4}$ eV midway.

Two other effects differ greatly in weight. The WKB factor for tunnelling through the tilted barrier, $\exp[-\tfrac43\sqrt{2m}\,(U_0-E)^{3/2}/F]$, is about $10^{-26}$. The thermal energy at 0.1 K is $8.6\times10^{-6}$ eV, comparable with the smooth-interface splitting of $1.33\times10^{-5}$ eV, so the upper valley level would have a Boltzmann weight of $e^{-1.55}=0.21$ relative to the lower.

For the opening decision, $S\approx1-Q^2/6$ says that a step overestimates the continuum coupling by about 10 % already when $Q\approx0.77$, or $L\approx0.025$ nm at this $k_0$. That is well below the layer spacing of 0.136 nm, so the figure belongs to the continuum model: in a crystal, the effect of so narrow an interface depends strongly on where it lies between the atomic planes. An interface spread over several layers needs its width in the calculation, and for the alloy dot considered here it needs the random atoms as well.
